# The oscillating dipole of a 1s–2p0 superposition in hydrogen: a numerical check

```python
"""Equal superposition of hydrogen 1s and 2p0 (atomic units, fixed nucleus).
Result under test: <z>(t) = D cos(w t), D = 128 sqrt(2)/243, w = 3/8 (angular
frequency), with the continuity equation and both Ehrenfest equations.
psi: wave function; rho = |psi|^2; j = Im(psi* grad psi): probability current;
p: mean z momentum; force: mean of -dV/dz = -z/r^3, where V = -1/r."""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy import constants as const

D = 128*np.sqrt(2)/243
w = 3/8
T = 2*np.pi/w
P_AMP = 16*np.sqrt(2)/81        # amplitude of mean momentum
F_AMP = 2*np.sqrt(2)/27         # amplitude of mean force
HALF_AMP = 4*np.sqrt(2)/27      # amplitude of half-space probability
FLUX_AMP = np.sqrt(2)/18        # amplitude of current through z = 0


def psi(x, y, z, t):
    r = np.sqrt(x*x + y*y + z*z)
    s_part = np.exp(-r)/np.sqrt(np.pi)*np.exp(0.5j*t)
    p_part = z*np.exp(-r/2)/(4*np.sqrt(2*np.pi))*np.exp(0.125j*t)
    return (s_part + p_part)/np.sqrt(2)


def density(x, y, z, t):
    return np.abs(psi(x, y, z, t))**2


def current_from_psi(x, y, z, t, h=1e-4):
    """Current from its definition, with finite-difference gradients."""
    gx = (psi(x+h, y, z, t) - psi(x-h, y, z, t))/(2*h)
    gy = (psi(x, y+h, z, t) - psi(x, y-h, z, t))/(2*h)
    gz = (psi(x, y, z+h, t) - psi(x, y, z-h, t))/(2*h)
    c = np.conj(psi(x, y, z, t))
    return np.array([(c*gx).imag, (c*gy).imag, (c*gz).imag])


def current_formula(x, y, z, t):
    r = np.sqrt(x*x + y*y + z*z)
    f = -np.sin(w*t)*np.exp(-1.5*r)/(8*np.sqrt(2)*np.pi)
    return np.array([f*z*x/(2*r), f*z*y/(2*r), f*(1 + z*z/(2*r))])


def divergence(x, y, z, t, h=1e-4):
    c = current_formula
    return ((c(x+h, y, z, t)[0] - c(x-h, y, z, t)[0])
            + (c(x, y+h, z, t)[1] - c(x, y-h, z, t)[1])
            + (c(x, y, z+h, t)[2] - c(x, y, z-h, t)[2]))/(2*h)


def density_rate(x, y, z, t, h=1e-3):
    return (density(x, y, z, t+h) - density(x, y, z, t-h))/(2*h)


# --- Test 1: numerical propagation on a radial grid, energies not supplied ---
step, n_grid = 0.02, 2000
rg = step*np.arange(1, n_grid + 1)
dt = 0.5
times = dt*np.arange(36)
start = [2*rg*np.exp(-rg)/np.sqrt(2),
         rg**2*np.exp(-rg/2)/(2*np.sqrt(6))/np.sqrt(2)]
evolved = []
for ell in (0, 1):
    diagonal = 1/step**2 + ell*(ell+1)/(2*rg**2) - 1/rg
    off_diagonal = np.full(n_grid - 1, -0.5/step**2)
    energy, vectors = eigh_tridiagonal(diagonal, off_diagonal)
    coefficients = vectors.T @ start[ell]
    phases = np.exp(-1j*np.outer(energy, times))
    evolved.append(vectors @ (coefficients[:, None]*phases))
cross = 2*np.real(np.conj(evolved[0])*evolved[1])*step/np.sqrt(3)
z_grid = rg @ cross
force_grid = -(1/rg**2) @ cross
acceleration = (z_grid[2:] - 2*z_grid[1:-1] + z_grid[:-2])/dt**2
# tolerances: grid error of order step^2, time-difference error of order dt^2
z_error = np.max(np.abs(z_grid - D*np.cos(w*times)))
assert z_error < 2e-3
assert np.max(np.abs(force_grid + F_AMP*np.cos(w*times))) < 1e-3
ehrenfest_error = np.max(np.abs(acceleration - force_grid[1:-1]))
assert ehrenfest_error < 1e-3

# --- Test 2: current and local continuity at random points and times ---
rng = np.random.default_rng(4)
px, py, pz = rng.uniform(0.3, 2.5, (3, 40))*rng.choice([-1, 1], (3, 40))
pt = rng.uniform(0, T, 40)
assert np.allclose(current_from_psi(px, py, pz, pt),
                   current_formula(px, py, pz, pt), rtol=0, atol=1e-8)
residual = np.max(np.abs(density_rate(px, py, pz, pt)
                         + divergence(px, py, pz, pt)))
assert residual < 1e-8
assert np.max(np.abs(density_rate(px, py, pz, pt))) > 1e-4

# --- Test 3: moments by quadrature over the complex wave function ---
node, weight = np.polynomial.legendre.leggauss(200)
radius, radius_w = 30*(node + 1), 30*weight
node_m, weight_m = np.polynomial.legendre.leggauss(12)
mu = np.concatenate([-(node_m + 1)/2, (node_m + 1)/2])
mu_w = np.concatenate([weight_m, weight_m])/2
R, M = np.meshgrid(radius, mu, indexing="ij")
X, Z = R*np.sqrt(1 - M*M), R*M
W = 2*np.pi*R**2*np.outer(radius_w, mu_w)


def mean_z(t):
    return np.sum(W*Z*density(X, 0, Z, t))


def mean_p(t):
    h = 1e-4
    slope = (psi(X, 0, Z+h, t) - psi(X, 0, Z-h, t))/(2*h)
    return np.sum(W*np.conj(psi(X, 0, Z, t))*(-1j)*slope).real


def mean_force(t):
    return -np.sum(W*Z/R**3*density(X, 0, Z, t))


def upper_probability(t):
    return np.sum((W*density(X, 0, Z, t))[M > 0])


def plane_flux(t):
    jz = current_from_psi(radius, 0*radius, 0*radius, t)[2]
    return np.sum(2*np.pi*radius*radius_w*jz)


def rate(function, t, h=1e-2):
    return (function(t+h) - function(t-h))/(2*h)


norm = np.sum(W*density(X, 0, Z, 1.7))
assert abs(norm - 1) < 1e-9
for t in (0.0, 1.3, 4.1, 9.6):
    assert abs(mean_z(t) - D*np.cos(w*t)) < 1e-8
    assert abs(mean_p(t) + P_AMP*np.sin(w*t)) < 1e-6
    assert abs(mean_force(t) + F_AMP*np.cos(w*t)) < 1e-8
    assert abs(upper_probability(t) - 0.5 - HALF_AMP*np.cos(w*t)) < 1e-8
    assert abs(plane_flux(t) + FLUX_AMP*np.sin(w*t)) < 1e-6
    # time differences with step 0.01 carry errors of order 1e-6
    assert abs(rate(mean_z, t) - mean_p(t)) < 1e-5
    assert abs(rate(mean_p, t) - mean_force(t)) < 1e-5
    assert abs(rate(upper_probability, t) - plane_flux(t)) < 1e-5
inside = [np.sum((W*density(X, 0, Z, t))[R < 2]) for t in (0, 2.0, T/2)]
assert np.ptp(inside) < 1e-10
force_at_mean = -1/mean_z(0)**2
assert abs(force_at_mean - mean_force(0)) > 1


def clean(value, digits=6):
    return round(float(value), digits) + 0.0


# --- Worked example ---
hartree_time = const.physical_constants["atomic unit of time"][0]
bohr = const.physical_constants["Bohr radius"][0]
debye = 1e-21/const.c
print("Atomic units unless another unit is named")
print(f"angular frequency w = {w:.6f}")
print(f"ordinary frequency w/(2 pi) = {1/T:.6f}")
print(f"ordinary frequency = {1e-15/(T*hartree_time):.4f} PHz")
print(f"period T = {T:.5f}")
print(f"period T = {T*hartree_time*1e15:.5f} fs")
print(f"amplitude of <z>, formula = {D:.6f} bohr")
print(f"amplitude of <z>, quadrature = {mean_z(0):.6f} bohr")
print(f"dipole amplitude = {D*const.e*bohr/debye:.4f} debye")
print(f"amplitude of <p_z> = {P_AMP:.6f}")
print(f"amplitude of mean force = {F_AMP:.6f}")
print("quadrature: t/T, <z>, <p_z>, mean force")
for fraction in (0, 0.125, 0.25, 0.5):
    t = fraction*T
    print(f"{fraction:.3f} {clean(mean_z(t)):10.6f}"
          f" {clean(mean_p(t)):10.6f} {clean(mean_force(t)):10.6f}")
print(f"force at the mean position, t=0 = {force_at_mean:.6f}")
print(f"P(z>0) at t=0 = {upper_probability(0):.6f}")
print(f"P(z>0) at t=T/2 = {upper_probability(T/2):.6f}")
print(f"flux through plane z=0 at T/4 = {plane_flux(T/4):.6f}")
print(f"dP(z>0)/dt at T/4 = {rate(upper_probability, T/4):.6f}")
print("local balance at (0,0,1) bohr, t=T/4:")
print(f"j_z = {current_from_psi(0., 0., 1., T/4)[2]:.6f}")
print(f"d rho/dt = {density_rate(0., 0., 1., T/4):.6f}")
print(f"div j = {divergence(0., 0., 1., T/4):.6f}")
print(f"largest continuity residual, 40 points = {residual:.1e}")
print(f"grid propagation: last time = {times[-1]:.1f}")
print(f"grid: largest error of <z> = {z_error:.1e} bohr")
print(f"grid: largest Ehrenfest mismatch = {ehrenfest_error:.1e}")
print("OK")
```

Printed output:

```
Atomic units unless another unit is named
angular frequency w = 0.375000
ordinary frequency w/(2 pi) = 0.059683
ordinary frequency = 2.4674 PHz
period T = 16.75516
period T = 0.40529 fs
amplitude of <z>, formula = 0.744936 bohr
amplitude of <z>, quadrature = 0.744936 bohr
dipole amplitude = 1.8934 debye
amplitude of <p_z> = 0.279351
amplitude of mean force = 0.104757
quadrature: t/T, <z>, <p_z>, mean force
0.000   0.744936   0.000000  -0.104757
0.125   0.526749  -0.197531  -0.074074
0.250   0.000000  -0.279351   0.000000
0.500  -0.744936   0.000000   0.104757
force at the mean position, t=0 = -1.802032
P(z>0) at t=0 = 0.709513
P(z>0) at t=T/2 = 0.290487
flux through plane z=0 at T/4 = -0.078567
dP(z>0)/dt at T/4 = -0.078567
local balance at (0,0,1) bohr, t=T/4:
j_z = -0.009417
d rho/dt = -0.004708
div j = 0.004708
largest continuity residual, 40 points = 3.0e-11
grid propagation: last time = 17.5
grid: largest error of <z> = 5.9e-04 bohr
grid: largest Ehrenfest mismatch = 3.2e-04
OK
```
